# Tanh Profile, Width and Energy of a Neutral Ferroelectric Ising Wall: test program

```python
"""Neutral 180-degree Ising wall in quartic Ginzburg-Landau theory.

Free energy density: f = -(a/2) P^2 + (b/4) P^4 + (g/2) (dP/dx)^2
Result under test:   P(x) = Ps tanh((x - x0)/xi), Ps = sqrt(a/b),
                     xi = sqrt(2 g/a), sigma = (4/3) g Ps^2 / xi
P: polarization along z (C/m^2); x: wall normal (m); g: gradient coefficient
(J m^3/C^2); sigma: wall energy per area above a single domain (J/m^2).
All inputs are rough values in the regime of lithium tantalate at 300 K.
SI units are used inside; printed units are nm, mJ/m^2, uC/cm^2 and K.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, k as k_boltzmann, e as e_charge
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import cholesky_banded, cho_solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf

# Rough input values
Ps = 0.50                 # spontaneous polarization
eps_r = 45.0              # relative permittivity along the polar axis
g = 3.0e-11               # gradient coefficient
d = 0.26e-9               # spacing of cation planes along the wall normal
T, Tc = 300.0, 900.0      # temperature of use, transition temperature
Q, Y = 0.02, 250e9        # electrostriction (m^4/C^2), elastic modulus (Pa)

chi = eps_r - 1.0
a = 1.0 / (2.0 * epsilon_0 * chi)
b = a / Ps**2
xi = np.sqrt(2.0 * g / a)
sigma = 4.0 * g * Ps**2 / (3.0 * xi)


def quartic(a_, b_):
    """Local excess energy above the domains, and its derivative."""
    return (lambda P: b_ / 4 * (P**2 - a_ / b_)**2,
            lambda P: b_ * P**3 - a_ * P)


def relax(model, start, h, odd=False, steps=600):
    """Semi-implicit gradient flow with free ends; returns P and energies."""
    excess, slope = model
    dt = 0.5 / a
    bands = np.zeros((2, len(start)))
    bands[0, 1:] = -g / h**2
    bands[1] = 1 / dt + 2 * g / h**2
    bands[1, [0, -1]] = 1 / dt + g / h**2
    factor = cholesky_banded(bands)
    P = start.copy()
    for _ in range(steps):
        P = cho_solve_banded((factor, False), P / dt - slope(P))
        if odd:
            P = (P - P[::-1]) / 2
    flux = g * np.diff(P) / h
    residual = np.diff(np.concatenate(([0.0], flux, [0.0]))) / h - slope(P)
    assert np.max(np.abs(residual)) < 1e-8 * a * Ps
    return P, h * np.sum(excess(P)), g / (2 * h) * np.sum(np.diff(P)**2)


def lopsided_start(h, half=4e-9):
    n = int(round(2 * half / h))
    x = (np.arange(n) + 0.5) * h - half
    return x, np.interp(x, [-1.5e-9, 2.5e-9], [-0.20, 0.35])


# The chosen a reproduces the susceptibility: solve f'(P) = E near Ps
slope_main = quartic(a, b)[1]
E_probe = 1e5
P_up, P_down = [brentq(lambda P: slope_main(P) - E, 0.4, 0.6)
                for E in (E_probe, -E_probe)]
chi_found = (P_up - P_down) / (2 * E_probe * epsilon_0)
assert abs(chi_found / chi - 1) < 1e-5

# Symbolic check of the field equation
xs, As, Bs, Gs = sp.symbols("x a b g", positive=True)
P_sym = sp.sqrt(As / Bs) * sp.tanh(xs / sp.sqrt(2 * Gs / As))
assert sp.simplify(sp.expand(Gs * sp.diff(P_sym, xs, 2)
                             + As * P_sym - Bs * P_sym**3)) == 0

# Relaxation on two grids from a start that contains neither Ps nor tanh
runs = []
for h in (0.010e-9, 0.005e-9):
    x, start = lopsided_start(h)
    P, local, gradient = relax(quartic(a, b), start, h)
    spline = CubicSpline(x, P)
    i = np.where((P[:-1] < 0) & (P[1:] >= 0))[0][0]
    x0 = brentq(spline, x[i], x[i + 1], xtol=1e-20)
    deviation = np.max(np.abs(P - Ps * np.tanh((x - x0) / xi))) / Ps
    runs.append(dict(h=h, P_end=P[-1], x0=x0, dev=deviation, local=local,
                     grad=gradient, total=local + gradient,
                     xi=P[-1] / spline(x0, 1)))
coarse, fine = runs
extrapolated = (4 * fine["total"] - coarse["total"]) / 3
assert abs(fine["P_end"] / Ps - 1) < 1e-8
assert fine["dev"] < 1e-3 and 3.6 < coarse["dev"] / fine["dev"] < 4.4
assert abs(fine["xi"] / xi - 1) < 1e-3
assert abs(fine["grad"] / fine["local"] - 1) < 1e-3
assert abs(extrapolated / sigma - 1) < 1e-6
grid_deficit = 1 - coarse["total"] / sigma
assert abs(grid_deficit * 30 * xi**2 / coarse["h"]**2 - 1) < 0.02


# Another profile, even at its best width, must lie above the bound
def erf_energy(w):
    """Energy of P = Ps erf(u/w), with u = x/xi."""
    def density(u):
        dP = Ps * 2 / np.sqrt(np.pi) * np.exp(-(u / w)**2) / (w * xi)
        return g / 2 * dP**2 + quartic(a, b)[0](Ps * erf(u / w))
    return 2 * xi * quad(density, 0, 12)[0]


best = minimize_scalar(erf_energy, bounds=(0.5, 3), method="bounded")
erf_excess = best.fun / sigma - 1
assert erf_excess > 1e-5

# Lattice planes: wall centred midway between planes, or on a plane
chain = {}
for name, n in (("midway", 40), ("on plane", 41)):
    sites = (np.arange(n) - (n - 1) / 2) * d
    P_chain, e_loc, e_grad = relax(quartic(a, b), 0.3 * np.sign(sites),
                                   d, odd=True)
    chain[name] = e_loc + e_grad
    if name == "midway":
        first_plane = P_chain[n // 2] / Ps
assert chain["midway"] < chain["on plane"]
barrier = chain["on plane"] - chain["midway"]

# Tricritical energy with the same Ps and the same susceptibility
a6 = 1 / (4 * epsilon_0 * chi)
tricritical = (lambda P: a6 * (-P**2 / 2 + P**6 / (6 * Ps**4) + Ps**2 / 3),
               lambda P: a6 * (-P + P**5 / Ps**4))
sigma6 = Ps * quad(lambda p: np.sqrt(
    2 * g * max(tricritical[0](p * Ps), 0.0)), -1, 1)[0]
x, start = lopsided_start(fine["h"])
_, e_loc, e_grad = relax(tricritical, start, fine["h"])
assert abs((e_loc + e_grad) / sigma6 - 1) < 1e-3

# Strain held at its domain value inside the wall
r = 2 * Y * Q**2 / b
clamped = (lambda P: quartic(a, b)[0](P) + Y * Q**2 / 2 * (P**2 - Ps**2)**2,
           lambda P: slope_main(P) + 2 * Y * Q**2 * P * (P**2 - Ps**2))
_, e_loc, e_grad = relax(clamped, start, fine["h"])
strain_factor = np.sqrt(1 + r)
assert abs((e_loc + e_grad) / (sigma * strain_factor) - 1) < 1e-3

# Heating by 100 K with a proportional to Tc - T
warm = (Tc - T - 100) / (Tc - T)
_, e_loc, e_grad = relax(quartic(a * warm, b), start, fine["h"])
assert abs((e_loc + e_grad) / (sigma * warm**1.5) - 1) < 1e-3

# Thermal wandering of a wall free of lattice pinning, wave numbers up to
# 1/xi, with the wall charge treated as a thin sheet
eps = epsilon_0 * eps_r
B = 2 * Ps**2 / eps
cutoff = 1 / xi
u2 = k_boltzmann * T / (np.pi * sigma) * np.arcsinh(np.sqrt(sigma * cutoff / B))
# potential of a unit charge sheet wave, from its Fourier integral (q = 1)
sheet = quad(lambda kx: 1 / (kx**2 + 1) / (2 * np.pi), -np.inf, np.inf)[0]
B_found = (2 * Ps)**2 * sheet / eps
ratio = sigma * cutoff / B_found


def angle_integral(t):
    """Sum over directions of the wave vector at q = cutoff t^2."""
    return 4 * quad(lambda th: 1 / (ratio * t**2 + np.sin(th)**2),
                    0, np.pi / 2, limit=300)[0]


mode_sum = quad(lambda t: 2 * t * angle_integral(t), 0, 1, epsrel=1e-7)[0]
u2_found = k_boltzmann * T * cutoff / (4 * np.pi**2 * B_found) * mode_sum
assert abs(u2_found / u2 - 1) < 1e-4
wander = np.sqrt(u2)

nm, mJ = 1e9, 1e3
print("INPUTS (rough, lithium tantalate regime)")
print(f"spontaneous polarization Ps     {Ps*100:.0f} uC/cm^2")
print(f"relative permittivity           {eps_r:.0f}")
print(f"gradient coefficient g          {g:.1e} J m^3/C^2")
print(f"plane spacing d                 {d*nm:.2f} nm")
print(f"temperature, Tc                 {T:.0f} K, {Tc:.0f} K")
print(f"electrostriction Q              {Q:.2f} m^4/C^2")
print(f"elastic modulus Y               {Y/1e9:.0f} GPa")
print("WALL FROM THE FORMULAS")
print(f"coefficient a                   {a:.3e} J m/C^2")
print(f"coefficient b                   {b:.3e} J m^5/C^4")
print(f"half-width xi                   {xi*nm:.4f} nm")
print(f"width 2 xi                      {2*xi*nm:.4f} nm")
print(f"P/Ps at x - x0 = xi             {np.tanh(1):.4f}")
print(f"wall energy sigma               {sigma*mJ:.3f} mJ/m^2")
print(f"wall energy sigma, converted    {sigma/e_charge*1e-18:.4f} eV/nm^2")
print("RELAXED WALL")
for run in runs:
    print(f"grid step                       {run['h']*nm:.3f} nm")
    print(f"  largest deviation from tanh   {run['dev']:.2e} Ps")
    print(f"  energy                        {run['total']*mJ:.5f} mJ/m^2")
print(f"energy, step to zero            {extrapolated*mJ:.5f} mJ/m^2")
print(f"end polarization (fine)         {fine['P_end']*100:.4f} uC/cm^2")
print(f"half-width from slope (fine)    {fine['xi']*nm:.4f} nm")
print(f"wall centre x0 (fine)           {fine['x0']*nm:.4f} nm")
print(f"gradient energy (fine)          {fine['grad']*mJ:.4f} mJ/m^2")
print(f"local energy (fine)             {fine['local']*mJ:.4f} mJ/m^2")
print(f"best erf trial, energy excess   {erf_excess*100:.3f} %")
print("NEGLECTED EFFECTS")
print(f"d/xi                            {d/xi:.3f}")
print(f"chain energy, midway            {chain['midway']*mJ:.3f} mJ/m^2")
print(f"chain energy, on plane          {chain['on plane']*mJ:.3f} mJ/m^2")
print(f"pinning barrier                 {barrier*mJ:.3f} mJ/m^2")
print(f"pinning barrier / sigma         {barrier/sigma*100:.2f} %")
print(f"P/Ps at d/2: chain, tanh        {first_plane:.4f}, "
      f"{np.tanh(d/2/xi):.4f}")
print(f"tricritical wall energy         {sigma6*mJ:.3f} mJ/m^2")
print(f"tricritical change of sigma     {(sigma6/sigma-1)*100:.1f} %")
print(f"strain ratio r                  {r:.4f}")
print(f"strain change of sigma          {(strain_factor-1)*100:+.2f} %")
print(f"strain change of xi             {(1/strain_factor-1)*100:+.2f} %")
print(f"+100 K: change of sigma         {(warm**1.5-1)*100:+.1f} %")
print(f"+100 K: change of xi            {(warm**-0.5-1)*100:+.1f} %")
print(f"charge stiffness B              {B:.3e} J/m^3")
print(f"unpinned thermal wandering, rms {wander*nm:.3f} nm")
print(f"unpinned thermal wandering / xi {wander/xi:.2f}")
print("checks complete")
```

Printed output:

```
INPUTS (rough, lithium tantalate regime)
spontaneous polarization Ps     50 uC/cm^2
relative permittivity           45
gradient coefficient g          3.0e-11 J m^3/C^2
plane spacing d                 0.26 nm
temperature, Tc                 300 K, 900 K
electrostriction Q              0.02 m^4/C^2
elastic modulus Y               250 GPa
WALL FROM THE FORMULAS
coefficient a                   1.283e+09 J m/C^2
coefficient b                   5.134e+09 J m^5/C^4
half-width xi                   0.2162 nm
width 2 xi                      0.4324 nm
P/Ps at x - x0 = xi             0.7616
wall energy sigma               46.250 mJ/m^2
wall energy sigma, converted    0.2887 eV/nm^2
RELAXED WALL
grid step                       0.010 nm
  largest deviation from tanh   1.21e-04 Ps
  energy                        46.24638 mJ/m^2
grid step                       0.005 nm
  largest deviation from tanh   3.02e-05 Ps
  energy                        46.24885 mJ/m^2
energy, step to zero            46.24967 mJ/m^2
end polarization (fine)         50.0000 uC/cm^2
half-width from slope (fine)    0.2162 nm
wall centre x0 (fine)           -0.0455 nm
gradient energy (fine)          23.1252 mJ/m^2
local energy (fine)             23.1236 mJ/m^2
best erf trial, energy excess   0.271 %
NEGLECTED EFFECTS
d/xi                            1.202
chain energy, midway            41.282 mJ/m^2
chain energy, on plane          45.464 mJ/m^2
pinning barrier                 4.182 mJ/m^2
pinning barrier / sigma         9.04 %
P/Ps at d/2: chain, tanh        0.6732, 0.5379
tricritical wall energy         39.561 mJ/m^2
tricritical change of sigma     -14.5 %
strain ratio r                  0.0390
strain change of sigma          +1.93 %
strain change of xi             -1.89 %
+100 K: change of sigma         -23.9 %
+100 K: change of xi            +9.5 %
charge stiffness B              1.255e+09 J/m^3
unpinned thermal wandering, rms 0.107 nm
unpinned thermal wandering / xi 0.50
checks complete
```
